# Must a Mulliken orbital population lie between zero and two?

**Q:** I have a population analysis of a hafnium oxide model in front of me. One doubly occupied orbital, mostly oxygen 2p, is listed with a metal population of −0.04. I take that for a bug. The orbital holds two electrons, and the Pauli principle lets no spatial function hold more than two or fewer than none. Every orbital population must therefore lie between 0 and 2.

**A:** Your Pauli argument is sound for one definition of "population", but Mulliken's is a different one. Take the smallest case: a real, normalized metal function $\phi_M$, a real, normalized oxygen function $\phi_O$, and

$$\psi=c_O\phi_O+c_M\phi_M,\qquad S=\int\phi_M\phi_O\,dV .$$

I choose the phases of the two functions so that $0<S<1$. What does the Pauli principle say about $\phi_M$?

**Q:** That the occupation of $\phi_M$ is two times the squared projection of $\psi$ on it. The projection is

$$p_M=\int\phi_M\psi\,dV=c_M+Sc_O ,$$

and $2p_M^2$ cannot be negative. Since both functions are normalized, $|p_M|\le1$, so it cannot exceed 2 either.

**A:** Agreed. But $2p_M^2$ and $2p_O^2$ do not generally add up to two electrons, because with $S\neq0$ the two functions are not orthogonal; the sum can come out above or below two. Mulliken's rule is built to give the right sum. Write out the density of the doubly occupied orbital:

$$2\psi^2=2c_M^2\phi_M^2+2c_O^2\phi_O^2+4c_Mc_O\phi_M\phi_O .$$

Its integral is two electrons, so

$$2c_M^2+2c_O^2+4c_Mc_OS=2 .$$

The first two terms each belong to one function. The third belongs to both, and Mulliken's rule gives half of it to each:

$$q_M=2c_M^2+2c_Mc_OS,\qquad q_O=2c_O^2+2c_Mc_OS .$$

Now factor the metal population.

**Q:** It is

$$q_M=2c_M(c_M+Sc_O)=2c_Mp_M .$$

So it is the coefficient times the projection, not the projection squared.

**A:** And those two numbers can have opposite signs. In an orthonormal basis $S=0$, hence $p_M=c_M$, and your bound returns. With overlap, $\psi$ can have a positive projection on the metal function because the oxygen function reaches into the metal region, while the coefficient of $\phi_M$ itself is negative.

**Q:** Then I want the condition. Put $c_M=-xc_O$. Normalization gives

$$c_O^2(1-2xS+x^2)=1,$$

and the population becomes

$$q_M=2c_O^2(x^2-xS)=\frac{2x(x-S)}{1-2xS+x^2}.$$

The denominator equals $(x-S)^2+1-S^2$, which is positive. The sign is that of $x(x-S)$, so $q_M$ is negative for $0<x<S$ and for no other $x$.

**A:** That is the construction: positive overlap, and a metal coefficient of opposite sign that is smaller in size than $Sc_O$. Since $q_O=2-q_M$, the oxygen population then exceeds 2, so both ends of your interval fail together. Reversing the phase of $\phi_M$ reverses both $S$ and $c_M$ and changes nothing; the phase-independent statement is $c_Mc_OS<0$ with $|c_M|<|Sc_O|$.

**Q:** A density is nowhere negative. If the metal holds −0.04 electrons, where are they missing?

**A:** Let us put functions in space and look. Place oxygen at $z=0$ and the metal at $z=R$, with $\rho$ the distance from the axis, and take

$$\phi_M=\left(\frac{2a}{\pi}\right)^{3/4}e^{-a[\rho^2+(z-R)^2]},\qquad
\phi_O=\left(\frac{2b}{\pi}\right)^{3/4}2\sqrt b\,z\,e^{-b(\rho^2+z^2)} .$$

The positive lobe of the oxygen p function faces the metal. I choose $a=0.50$ Å⁻², $b=1.00$ Å⁻² and $R=2.10$ Å. For the overlap, complete the square in the exponent of the product:

$$a(z-R)^2+bz^2=(a+b)(z-\bar z)^2+\frac{ab}{a+b}R^2,\qquad \bar z=\frac{aR}{a+b}.$$

The integral of $z$ times a Gaussian centred at $\bar z$ is $\bar z\,[\pi/(a+b)]^{3/2}$. Collecting the prefactors,

$$S=2\sqrt b\,\bar z\left(\frac{2\sqrt{ab}}{a+b}\right)^{3/2}e^{-abR^2/(a+b)}=0.2947 .$$

**Q:** With $x=0.10$, the denominator is $1-0.0589+0.0100=0.9511$. So $c_O=1.0254$, $c_M=-0.1025$, and

$$q_M=\frac{0.20\,(0.10-0.2947)}{0.9511}=-0.041,\qquad q_O=2.041 .$$

There is my −0.04.

**A:** Look at the pieces. The metal's own term $2c_M^2$ is $+0.021$ electrons, and oxygen's own term is $2.103$. The shared term is $-0.124$, and half of it, $-0.062$, is charged to the metal. The sum $0.021-0.062$ is negative, although no piece of space contains a negative number of electrons.

I also integrated $2\psi^2$ numerically over the half-space on the metal side of the midplane. It holds 0.184 electrons. A doubly occupied pure $\phi_O$ would put 0.220 there. The metal admixture has thus removed some density from the metal side, but what remains is positive. Mulliken's rule books oxygen's own term to oxygen, including its tail on the metal side, and books half of the negative cross term to the metal.

**Q:** So the negative number is a correction to a tail that is counted elsewhere. How large can it get? If $x$ is free, can I reach −1?

**A:** Not at this overlap. Differentiate $q_M(x)$. By the quotient rule, the derivative vanishes when

$$(2x-S)(1-2xS+x^2)-(x^2-xS)(2x-2S)=0 .$$

The first product is $2x^3-5Sx^2+2x+2S^2x-S$, and the second is $2x^3-4Sx^2+2S^2x$. Their difference leaves

$$Sx^2-2x+S=0,\qquad x_\pm=\frac{1\pm r}{S},\qquad r=\sqrt{1-S^2}.$$

To get the values, use the stationarity condition in the form $1+x^2=2x/S$. The denominator of $q_M$ becomes $2x/S-2xS=2xr^2/S$, so at a stationary point

$$q_M=\frac{S(x-S)}{r^2}=\frac{1\pm r-S^2}{r^2}=\frac{r^2\pm r}{r^2}=1\pm\frac1r .$$

As $x\to\pm\infty$ the orbital becomes pure metal and $q_M\to2$, which lies between these values. Hence

$$1-\frac{1}{\sqrt{1-S^2}}\;\le\;q_M\;\le\;1+\frac{1}{\sqrt{1-S^2}} .$$

Here that means from −0.046 to 2.046, with the minimum at $x_-=0.151$. For small $S$ the lower end is about $-S^2/2$, which gives −0.043. As $S\to1$ it has no floor: the best $x$ tends to 1, and the orbital becomes a normalized difference of two nearly equal functions, with large coefficients that nearly cancel.

**Q:** Is there anything special about the orbital at the minimum, or is it a curiosity of the algebra?

**A:** It is the Löwdin-orthogonalized oxygen orbital. Löwdin's orthonormal functions have as coefficients the columns of the inverse square root of the overlap matrix. That matrix has eigenvalues $1+S$ and $1-S$, belonging to the sum and the difference of the two functions, so the oxygen column contains

$$c_O=\frac12\left(\frac1{\sqrt{1+S}}+\frac1{\sqrt{1-S}}\right),\qquad
c_M=\frac12\left(\frac1{\sqrt{1+S}}-\frac1{\sqrt{1-S}}\right).$$

Their ratio gives

$$x=-\frac{c_M}{c_O}=\frac{\sqrt{1+S}-\sqrt{1-S}}{\sqrt{1+S}+\sqrt{1-S}}=\frac{2-2r}{2S}=x_- ,$$

where I multiplied numerator and denominator by the numerator.

The Löwdin population of a function is twice the squared coefficient of $\psi$ in this orthonormal basis. It lies between 0 and 2, since those squares add to 1. For the orbital at $x_-$ the Löwdin metal population is zero, because the orbital *is* the oxygen member of the basis. The same orbital has the most negative Mulliken metal population available. If you instead make $\phi_O$ orthogonal to an unchanged $\phi_M$, you get $x=S$, for which $p_M=0$ and the Mulliken value is zero.

**Q:** So for our $x=0.10$ there are several answers to "how much metal".

**A:** Yes. The projection is $p_M=-0.1025+0.2947\times1.0254=0.200$, so your Pauli occupation $2p_M^2$ is 0.080. The Löwdin population is 0.005, and the Mulliken population is −0.041. They answer different questions about one density.

**Q:** You picked $x$ by hand, though. A Hamiltonian picks it for me, and I expect the lower, bonding orbital to have coefficients of the same sign. Can an eigenstate fall in your window?

**A:** Let $\varepsilon_M$ and $\varepsilon_O$ be the diagonal energies and $\beta$ the coupling, all real. The metal row of the secular equations is

$$\varepsilon_Mc_M+\beta c_O=E(c_M+Sc_O)\quad\Rightarrow\quad\frac{c_M}{c_O}=\frac{\beta-ES}{E-\varepsilon_M}.$$

We need $-S<c_M/c_O<0$. If $E>\varepsilon_M$, the right inequality gives $\beta<SE$, and the left gives $\beta-ES>-SE+S\varepsilon_M$, that is, $\beta>S\varepsilon_M$. If $E<\varepsilon_M$, multiplying by the negative denominator reverses both. In either case,

$$q_M<0\quad\Longleftrightarrow\quad \beta\ \text{lies strictly between}\ S\varepsilon_M\ \text{and}\ SE .$$

The sign of $\beta$ alone decides nothing. Moving the energy zero by $\delta$ adds $\delta$ to each energy and $S\delta$ to $\beta$, so $\beta$ can change sign while the orbital stays the same.

**Q:** But $E$ itself depends on $\beta$. I would like a condition on the input.

**A:** For the state on oxygen's side of the spectrum you can replace $E$ by $\varepsilon_O$. Take $\varepsilon_M>\varepsilon_O$ and the lower state, for which $E\le\varepsilon_O$ by the variational principle. If $\beta>S\varepsilon_O$, then $\beta>SE$ follows. Could $\beta$ lie above $SE$ but not above $S\varepsilon_O$? The vanishing determinant requires

$$(\beta-ES)^2=(\varepsilon_M-E)(\varepsilon_O-E),$$

while $0<\beta-ES\le S(\varepsilon_O-E)$ would make the left side at most $S^2(\varepsilon_O-E)^2$. That would need $\varepsilon_M-E\le S^2(\varepsilon_O-E)$, which is impossible for $\varepsilon_M>\varepsilon_O$ and $S<1$. With the metal level below oxygen and the upper state, the same argument runs with the inequalities reversed. So, for the oxygen-like state, $q_M<0$ when $\beta$ lies strictly between $S\varepsilon_M$ and $S\varepsilon_O$, and not otherwise. The window has width $S|\varepsilon_M-\varepsilon_O|$.

**Q:** Let me try an empty metal level above oxygen: $\varepsilon_M=-4.0$ eV, $\varepsilon_O=-8.0$ eV, same $S$. The window runs from −2.36 to −1.18 eV. I take $\beta=-2.0$ eV.

**A:** Solving the two-by-two problem gives $E=-8.033$ eV for the lower state, so $SE=-2.367$ eV and

$$x=-\frac{-2.0+2.367}{-8.033+4.0}=0.091,\qquad q_M=-0.039 .$$

With two electrons in all, this is the total metal population, and it is negative.

**Q:** And is such a coupling reasonable?

**A:** It is on the weak side by one common estimate. The Wolfsberg–Helmholz form is $\beta=KS(\varepsilon_M+\varepsilon_O)/2$. With $K=1.75$ it gives −3.1 eV, which is outside the window, and then the coefficients have the same sign, as you expected.

With $K=1$, $\beta$ sits at the centre of the window. Measure energies from the mean of the two levels; then $\beta=0$ and the levels are $\pm\Delta/2$. Transforming to Löwdin's basis, with equal diagonal elements $u$ and equal off-diagonal elements $v$ in the inverse square root, gives an off-diagonal energy $uv\Delta/2-vu\Delta/2=0$. The Löwdin orbitals are then the eigenstates, and the oxygen-like one has the minimum population.

**Q:** What if the metal level is a filled shell below oxygen?

**A:** Then the upper state is the oxygen-like one. For $\varepsilon_M=-30.0$ eV and $\varepsilon_O=-8.0$ eV the window is wide, from −8.84 to −2.36 eV. With $\beta=-5.0$ eV the upper state has $E=-7.66$ eV, $x=0.123$ and $q_M=-0.045$. The window is not a guarantee here either: the same estimate with $K=1.75$ gives −9.8 eV. That makes $x>S$, so the signs stay opposite but the population is positive.

There is also a difference in the total. The lower state, which is filled too, has a metal population of 2.045, and the sum is 2. This holds for any complete filling. If the columns of the square matrix $C$ are all the orbitals, orthonormality reads $C^TSC=1$, with $S$ now the overlap matrix. So $C^TS$ is the inverse of $C$, and $CC^TS=1$ as well. Twice its diagonal elements are the summed Mulliken populations, each equal to 2. A negative entry for one orbital therefore does not imply a negative total.

**Q:** My calculation has dozens of functions per atom. Does the bound survive if I add up all metal functions?

**A:** It does, with a different overlap. Split the orbital into its metal part and its oxygen part, and write each as a coefficient times a normalized function. These two functions have some overlap $t$, and the population formula and its range apply to them with $S$ replaced by $t$. The range widens as $|t|$ grows. If $s<1$ is the largest overlap possible between any normalized combination of metal functions and any normalized combination of oxygen functions, then

$$1-\frac1{\sqrt{1-s^2}}\le q_{\text{metal}}\le1+\frac1{\sqrt{1-s^2}} .$$

Large or diffuse bases can push $s$ close to 1, because functions on one atom can then nearly reproduce functions on the other.

**Q:** Then a real hafnium–oxygen calculation should show strongly negative metal populations.

**A:** A wide permitted range does not mean that the orbitals use it. I computed a bent HfO₂ molecule by restricted Hartree–Fock, with the def2-SVP basis and its effective core potential on Hf. Both bonds were set to 1.80 Å or to 2.10 Å, and the angle to 110°, without optimization. With def2-SVP, the solution at 1.80 Å is stable. At 2.10 Å it is unstable once the restriction to real, doubly occupied orbitals is lifted, so that row describes the restricted solution and not the lowest Hartree–Fock state. Three settings give, in electrons except for the charge:

| Bond, O basis | Permitted Hf range | Lowest Hf, any occupied orbital | Lowest single Hf function | Hf charge ($e$) |
|---|---|---|---|---|
| 1.80 Å, def2-SVP | −3.3 to 5.3 | 0.0009 | −0.278 | 1.26 |
| 1.80 Å, aug-cc-pVDZ | −10.5 to 12.5 | 0.0004 | −0.278 | 1.99 |
| 2.10 Å, def2-SVP | −1.7 to 3.7 | 0.0007 | −0.281 | 1.39 |

The orbitals are the canonical ones, the eigenfunctions of the Fock operator. Summed over the whole Hf atom, none of the 14 occupied ones has a negative population in any of the three cases. That depends on the choice of orbitals: mixing the occupied orbitals among themselves by a rotation leaves the Hartree–Fock wavefunction unchanged, but with aug-cc-pVDZ on oxygen it can produce an orbital with a whole-atom Hf population of −0.09 at 1.80 Å. This value depends on the basis too: with def2-TZVP on Hf and the same oxygen basis it is −0.11, while without diffuse oxygen functions the lowest value such a rotation reaches is only −0.011 with def2-TZVP on both atoms and −0.0006 with def2-SVP on both. The digits depend on the basis: with def2-TZVP on both atoms at 1.80 Å, the lowest whole-atom value is −0.00003, the lowest single-function value is −0.300, and the Hf charge is 1.57 $e$. The lowest whole-atom values, all very close to zero, belong to oxygen 1s core orbitals, which hardly involve Hf; they say nothing special about the oxygen 2p orbitals, since every other occupied canonical orbital has an Hf population of at least 0.07 in these settings. Single basis functions, by contrast, do go clearly negative: the lowest value belongs to an Hf s function in the third-lowest orbital.

**Q:** Is that −0.28 our metal–oxygen mechanism?

**A:** No. The Hf s functions overlap one another on the same atom, and the formula $q=2cp$ does not care where the overlap comes from. The projection $p$ can be split into a part from the Hf functions and a part from the oxygen functions. At 1.80 Å with def2-SVP, the first part contributes −0.276 electrons and the second only −0.002. An isolated Hf⁴⁺ ion in the same Hf basis, with no oxygen at all, already has a single-function population of −0.289. What the number does show is that your 0-to-2 rule fails for single functions in an ordinary molecular calculation.

**Q:** How close is the two-function model to hafnia itself?

**A:** Its distance is roughly that of an Hf–O bond in the crystal. Its exponents and energies are round choices, not fitted to hafnium. It also has only one function per atom. In the molecule, with full bases, no canonical occupied orbital has a whole-atom Hf population below −0.0001 in the settings tried, so the model's −0.041 has no counterpart among those orbitals; the −0.28 belongs to a single function. The crystal adds more neighbours, about seven oxygens around each Hf in the common low-symmetry phases, and a periodic field; neither is in the molecule, and Hartree–Fock leaves out electron correlation. I would not carry these values over to a film in a memory capacitor.

The last column carries its own warning. At fixed geometry and fixed Hf basis, changing the oxygen basis alone moves the Mulliken charge of Hf by 0.73 $e$. The Löwdin charge moves from 0.77 to 1.57 $e$, so staying within 0 and 2 per orbital does not make a population independent of the basis.

**Q:** Then what should I do with the −0.04 in my table?

**A:** Check first that the populations of that orbital add to two. They must do so if the orbital is expanded in the same functions that the analysis uses. If it was projected onto a smaller atomic basis, as is common after a plane-wave calculation, the sum can fall short of two without any bug. Then multiply the coefficient of each metal function by the projection of the orbital on it, and add up twice these products over all metal functions. If the sum reproduces your entry, the negative number is what Mulliken's definition requires. It tells you that the metal's half of a negative metal–oxygen cross term outweighs the metal's own term, and not that any region has lost more electrons than it had.
